# The Low-Field Hall Factor for Power-Law Scattering in a Parabolic Band

In an isotropic conductor the electric field $\mathbf E$ that accompanies a current density $\mathbf j$ in a weak magnetic field $\mathbf B$ can contain, to first order in both, two terms: one along $\mathbf j$ and one along $\mathbf B\times\mathbf j$. Thus $\mathbf E=\rho\,\mathbf j+R_H\,\mathbf B\times\mathbf j$. With $\mathbf B$ along $z$ and $\mathbf j$ along $x$, this defines the Hall coefficient $R_H=E_y/(j_xB)$.

Dimensions nearly fix $R_H$. Let electrons of charge $-e$ ($e>0$), mass $m$ and density $n$ be classical, with relaxation time $\tau=\tau_0x^r$, where $x=\varepsilon/k_BT$ and $\varepsilon$ is the kinetic energy. In Gaussian units the magnetic field acts through the cyclotron frequency $\omega=eB/(mc)$. The conductivity is $ne^2\tau_0/m$ times a number, and the ratio $E_y/E_x$ at small $B$ is $\omega\tau_0$ times a number. Their quotient, divided by $B$, is free of $m$ and $\tau_0$:

$$R_H=-\frac{r_H}{nec}.$$

The pure number $r_H$, the Hall factor, can depend only on $r$. Finding it requires the distribution of electrons over energy.

Write the distribution as $f=f_0(\varepsilon)+g$, where $f_0\propto e^{-\varepsilon/k_BT}$ and $g$ is linear in $\mathbf E$. The force is $-e(\mathbf E+\mathbf v\times\mathbf B/c)$. Since $\nabla_pf_0=\mathbf v f_0'$, with the prime meaning $d/d\varepsilon$, the magnetic force does not act on $f_0$. The steady, uniform Boltzmann equation is therefore

$$-e\,\mathbf E\cdot\mathbf v\,f_0'-\frac ec(\mathbf v\times\mathbf B)\cdot\nabla_pg=C[g].$$

For $\mathbf B$ along $z$, $\mathbf v\times\mathbf B=B(v_y,-v_x,0)$, and with $\mathbf p=m\mathbf v$ the magnetic term becomes

$$\frac{eB}{mc}\left(p_x\frac{\partial}{\partial p_y}-p_y\frac{\partial}{\partial p_x}\right)g=\omega\frac{\partial g}{\partial\varphi},$$

where $\varphi$ is the azimuth of $\mathbf p$.

Let scattering be elastic, with a rate $W(\theta)$ per unit solid angle that depends on the scattering angle $\theta$ and on energy. Then $C[g]=\int d\Omega'\,W(\theta)[g(\mathbf p')-g(\mathbf p)]$. If $g$ is a function of energy times a component of $\mathbf v$, averaging $\mathbf v'$ around the direction of $\mathbf v$ leaves $\mathbf v\cos\theta$. Hence

$$C[g]=-\frac g\tau,\qquad \frac1\tau=\int d\Omega'\,W(\theta)(1-\cos\theta).$$

This $\tau$ is the transport time. The equation to solve is

$$\omega\frac{\partial g}{\partial\varphi}+\frac g\tau=e\,\mathbf E\cdot\mathbf v\,f_0'.$$

For a field along $x$, try $g=a(\varepsilon)v_x+b(\varepsilon)v_y$. Since $\partial v_x/\partial\varphi=-v_y$ and $\partial v_y/\partial\varphi=v_x$, the coefficients of $v_x$ and $v_y$ give

$$\frac a\tau+\omega b=eE_xf_0',\qquad \frac b\tau-\omega a=0.$$

The second equation gives $b=\omega\tau a$, and the first then gives

$$a=\frac{eE_x\tau f_0'}{1+\omega^2\tau^2}.$$

The current is $-e$ times the sum of $\mathbf v g$ over states. Over a constant-energy sphere, $v_x^2$ and $v_y^2$ average to $2\varepsilon/(3m)$, and $v_xv_y$ averages to zero. Write the density of states as $A\varepsilon^{1/2}$ and $f_0=Fe^{-\varepsilon/k_BT}$. Then $-f_0'=f_0/k_BT$ and $n=AF(k_BT)^{3/2}\Gamma(3/2)$, so

$$\sigma_{xx}=\frac{2e^2}{3m}AF(k_BT)^{3/2}\int_0^\infty x^{3/2}e^{-x}\frac{\tau}{1+\omega^2\tau^2}\,dx.$$

Eliminating $AF$ in favour of $n$ and using $\tfrac32\Gamma(3/2)=\Gamma(5/2)$ gives

$$\sigma_{xx}=\frac{ne^2}{m}\left\langle\frac{\tau}{1+\omega^2\tau^2}\right\rangle,\qquad
\sigma_{yx}=\frac{ne^2}{m}\left\langle\frac{\omega\tau^2}{1+\omega^2\tau^2}\right\rangle,$$

$$\langle Q\rangle=\frac1{\Gamma(5/2)}\int_0^\infty x^{3/2}e^{-x}Q(x)\,dx.$$

The second component follows from $b=\omega\tau a$. The weight $x^{3/2}$ combines $x^{1/2}$ from the density of states with $x$ from the squared velocity.

Rotational symmetry about $z$ gives $\sigma_{yy}=\sigma_{xx}$ and $\sigma_{xy}=-\sigma_{yx}$. In a Hall bar $j_y=0$, so $E_y=-(\sigma_{yx}/\sigma_{xx})E_x$. Then $j_x=\sigma_{xx}E_x-\sigma_{yx}E_y=(\sigma_{xx}^2+\sigma_{yx}^2)E_x/\sigma_{xx}$, and

$$R_H=-\frac{\sigma_{yx}}{B(\sigma_{xx}^2+\sigma_{yx}^2)}\;\xrightarrow{B\to0}\;-\frac1{nec}\frac{\langle\tau^2\rangle}{\langle\tau\rangle^2}.$$

Thus $r_H=\langle\tau^2\rangle/\langle\tau\rangle^2$. Because $\langle\tau^2\rangle-\langle\tau\rangle^2$ is a variance, $r_H\ge1$ in this model, with equality when $\tau$ does not vary with energy. For the power law,

$$\langle\tau\rangle=\tau_0\frac{\Gamma(r+5/2)}{\Gamma(5/2)},\qquad \langle\tau^2\rangle=\tau_0^2\frac{\Gamma(2r+5/2)}{\Gamma(5/2)},$$

$$\boxed{r_H=\frac{\Gamma(2r+5/2)\,\Gamma(5/2)}{\Gamma(r+5/2)^2},\qquad r>-\frac54.}$$

The condition comes from slow electrons: the integrand of $\langle\tau^2\rangle$ behaves as $x^{2r+3/2}$ near $x=0$ and is integrable if $2r+3/2>-1$. For $r=-3/2$, the magnetic field cuts off the divergence where $\omega\tau\approx1$, at $x\approx(\omega\tau_0)^{2/3}$. The cut-off integral of $x^{-3/2}$ grows as $(\omega\tau_0)^{-1/3}$, which suggests a tenfold rise when $\omega\tau_0$ falls from $10^{-3}$ to $10^{-6}$. The computed rise is 11.4-fold, so the leading power is not yet fully established at the larger field, but there is no sign of a finite limit.

A numerical solution of the Boltzmann equation on a grid of directions, with scattering probability proportional to $1+0.6\cos\theta$, gave $r_H=1.178$, 1.000, 1.104 and 1.933 for $r=-1/2$, 0, 1/2 and 3/2. The gamma-function formula gives the same values to the five decimals in the numerical output.

Acoustic phonons supply the exponent $r=-1/2$. Let the electron energy shift by a deformation potential $D$ times the dilation, in a medium of mass density $\rho_m$ and longitudinal sound speed $s$. A mode of wavevector $q$ in volume $V$ has the squared matrix element

$$|M|^2=\frac{D^2\hbar q}{2\rho_mVs}\times\begin{cases}N_q&\text{absorption}\\N_q+1&\text{emission.}\end{cases}$$

If $\hbar sq\ll k_BT$, both occupation factors are close to $k_BT/(\hbar sq)$. The factor $q$ cancels, and the two processes add to $D^2k_BT/(\rho_mVs^2)$. Scattering is then isotropic, so the $\cos\theta$ term in $1/\tau$ vanishes. If the phonon energy is also small compared with $\varepsilon$, the final states lie at the initial energy. Their density per volume, for one spin because spin is conserved, is $m^{3/2}\varepsilon^{1/2}/(\sqrt2\pi^2\hbar^3)$. The golden rule gives

$$\frac1\tau=\frac{2\pi}\hbar\,\frac{D^2k_BT}{\rho_ms^2}\,\frac{m^{3/2}\varepsilon^{1/2}}{\sqrt2\,\pi^2\hbar^3}
=\frac{\sqrt2\,D^2m^{3/2}k_BT\,\varepsilon^{1/2}}{\pi\hbar^4\rho_ms^2}.$$

Hence $\tau\propto\varepsilon^{-1/2}$: the mean free path $v\tau$ is the same at every energy. With $\Gamma(3/2)=\sqrt\pi/2$, $\Gamma(5/2)=3\sqrt\pi/4$ and $\Gamma(2)=1$,

$$r_H=\frac{\sqrt\pi}2\cdot\frac{3\sqrt\pi}4=\frac{3\pi}8\approx1.178.$$

How weak must the field be? For this case put $w=\omega\tau_0$ and define

$$S_1=\int_0^\infty\frac{x^2e^{-x}}{x+w^2}dx,\qquad S_2=\int_0^\infty\frac{x^{3/2}e^{-x}}{x+w^2}dx,$$

so that $r_H(B)=\Gamma(5/2)\,S_2/(S_1^2+w^2S_2^2)$. Dividing out powers of $x$ gives $S_1=1-w^2+\dots$ and

$$S_2=\Gamma(\tfrac32)-w^2\Gamma(\tfrac12)+w^4\int_0^\infty\frac{x^{-1/2}e^{-x}}{x+w^2}dx.$$

The last integral comes from $x\sim w^2$, where $e^{-x}\approx1$. Setting $x=w^2y^2$ turns it into $(2/w)\int_0^\infty dy/(1+y^2)=\pi/w$. Therefore $S_2/S_2(0)=1-2w^2+2\sqrt\pi\,w^3+\dots$, while $S_1^2+w^2S_2^2=1-2w^2+\pi w^2/4+\dots$. The terms $-2w^2$ cancel in the quotient:

$$\frac{r_H(B)}{r_H(0)}=1-\frac\pi4w^2+2\sqrt\pi\,w^3+\dots$$

The cubic term, which is $|w|^3$ for either sign of $B$, is not analytic in $B$. It comes from electrons so slow that $\omega\tau\gtrsim1$ at any nonzero field. In the opposite limit $w\gg1$, $S_2\to\Gamma(5/2)/w^2$ and $S_1^2$ is negligible beside $w^2S_2^2$, so $r_H\to\Gamma(5/2)/(w^2S_2)=1$. Strong-field drift no longer depends on how long an electron travels between collisions. This limit is classical and leaves out Landau quantization.

As an example, take a lightly doped n-type crystalline silicon film at 100 K, with $n=10^{14}\ \mathrm{cm^{-3}}$, thickness $t=20\ \mathrm{\mu m}$, $B=20$ mT and current $I=10\ \mathrm{\mu A}$. The model replaces the silicon valleys by one spherical band of mass $0.30\,m_e$, and uses $D=9$ eV, $\rho_m=2.33\ \mathrm{g/cm^3}$ and $s=9\times10^5$ cm/s. These are rough typical values. The phonon formula at $\varepsilon=k_BT=8.62$ meV gives $\tau_0=3.40$ ps. Then

$$\langle\tau\rangle=\frac{\tau_0}{\Gamma(5/2)}=\frac{3.40\ \mathrm{ps}}{1.329}=2.56\ \mathrm{ps},\qquad \mu=\frac{e\langle\tau\rangle}m\approx1.5\times10^4\ \mathrm{cm^2/Vs}.$$

The Hall mobility, $c|R_H|\sigma$ in Gaussian units, is $r_H\mu\approx1.8\times10^4\ \mathrm{cm^2/Vs}$. In practical units the factor $c$ drops out of $R_H$:

$$R_H=-\frac{1.178}{(10^{14}\ \mathrm{cm^{-3}})(1.602\times10^{-19}\ \mathrm C)}=-7.35\times10^4\ \mathrm{cm^3/C},$$

$$|V_H|=\frac{|R_H|IB}t=\frac{(0.0735\ \mathrm{m^3/C})(10^{-5}\ \mathrm A)(0.020\ \mathrm T)}{2\times10^{-5}\ \mathrm m}=0.735\ \mathrm{mV}.$$

Reading the density from this voltage with $r_H=1$ would give $8.5\times10^{13}\ \mathrm{cm^{-3}}$, 15% below the model's true density.

Real silicon breaks the assumption of a spherical band. For an ellipsoidal valley with mass tensor $M$ and scalar $\tau(\varepsilon)$, put $g=f_0'\,\mathbf u(\varepsilon)\cdot\mathbf p$. The Boltzmann equation becomes $M\mathbf u/\tau=e\mathbf E+(e/c)\mathbf B\times\mathbf u$. Since $v_ip_j$ averages to $2\varepsilon\delta_{ij}/3$ over the energy surface, $\mathbf j=ne\langle\mathbf u\rangle$. To first order in $B$,

$$\mathbf j=ne^2\left[\langle\tau\rangle M^{-1}\mathbf E+\frac ec\langle\tau^2\rangle M^{-1}\big(\mathbf B\times M^{-1}\mathbf E\big)\right].$$

Inverting this for one valley removes both factors $M^{-1}$ from the Hall term, leaving the earlier $r_H$ for every field direction. Silicon has equally populated valleys along three cubic axes, and their conductivities add before the inversion. With longitudinal mass $m_l$, transverse mass $m_t$ and $K=m_l/m_t$, the Hall factor is multiplied by

$$\frac{\frac13\left(\frac1{m_t^2}+\frac2{m_lm_t}\right)}{\left[\frac13\left(\frac2{m_t}+\frac1{m_l}\right)\right]^2}=\frac{3K(K+2)}{(2K+1)^2}.$$

For rough masses of 0.92 and $0.19\,m_e$, $K=4.84$ and the multiplier is 0.871, which lowers 1.178 to 1.026.

Ionized impurities matter as well. An estimate with one singly charged impurity per electron uses $1/\tau_i=nv\int(1-\cos\theta)\,d\sigma$ and the Born cross-section of a screened charge,

$$\frac{d\sigma}{d\Omega}=\left(\frac{2me^2}{\kappa\hbar^2}\right)^2\frac1{(q^2+\lambda^{-2})^2},\qquad \lambda^2=\frac{\kappa k_BT}{4\pi ne^2},$$

where $\kappa=11.7$ is the relative permittivity and $\hbar q$ the momentum transfer. Adding this rate to the phonon rate at each energy, in the spherical model, lowers $r_H$ from 1.178 to 1.07 and $\mu$ to $1.4\times10^4\ \mathrm{cm^2/Vs}$, although at $\varepsilon=k_BT$ the impurity rate is only 9% of the phonon rate. The reason is again the slow electrons. Integrating the cross-section over angle gives $1/\tau_i\propto x^{-3/2}L(x)$ with $L=\ln(1+Gx)-Gx/(1+Gx)$, where $G=8mk_BT\lambda^2/\hbar^2\approx1.5\times10^4$. The first-order change of $\langle\tau^2\rangle$, which is $-2\langle\tau^3/\tau_i\rangle$, therefore has an integrand $x^{-3/2}L(x)e^{-x}$. It grows towards small $x$ until screening cuts it off near $x\approx1/G$. With $e^{-x}\approx1$ the integral is $\pi\sqrt G\approx390$, while $L(1)\approx8.6$, so the first-order change is roughly $2(0.09)(390)/[8.6\,\Gamma(3/2)]\approx9$ times $\langle\tau^2\rangle$ itself. First-order theory thus fails, and the small ratio at $k_BT$ does not control the true change. The estimate is itself rough: the Born approximation asks for thermal wavevector times effective Bohr radius much above 1, and here the product is 0.54. Classical Coulomb scattering, cut off at an impact parameter of $\lambda$ or of $n^{-1/3}/2$, gives $r_H=1.08$ or 1.10 instead of 1.07.

As long as $\tau$ is a scalar, the valley multiplier does not depend on the form of $\tau(\varepsilon)$, and the two corrections together give about $0.871\times1.07\approx0.93$. Scattering in a real valley can be anisotropic, and $K$ in the multiplier is then divided by the ratio of $\tau$ along the valley axis to $\tau$ across it. For acoustic phonons this ratio depends on the dilation and shear deformation potentials $\Xi_d$ and $\Xi_u$, and the values of $\Xi_d$ used for silicon differ even in sign. With $\Xi_u\approx9$ eV and $\Xi_d$ between 1 and 5 eV the ratio is about 0.63, which would lower the product to about 0.89. With $\Xi_d=-6$ or $-11.7$ eV it is about 1.6 or 2.5, and a ratio of 2 would raise the product to about 1.01. The division rule assumes the same energy dependence along and across the axis, which is only approximate once impurity scattering, with a ratio of about 3 at $k_BT$, is added. Treating both rates by direction gives about 0.90 for the positive values of $\Xi_d$ and 0.97 to 1.04 for the negative ones. For such a film the factor $3\pi/8$ would therefore be a poor correction to the measured density: on the scalar-$\tau$ estimate even the sign of the correction changes. Surface depletion can be of similar size, since a band bending of 0.1 V empties 1.1 µm, or 6% of the thickness.

The other effects estimated here are smaller under these conditions. The finite field, $w=0.040$, lowers the factor by 0.1% in the spherical model and, with the silicon valleys and the same $\tau_0$, by 0.2% for $\mathbf B$ along a cubic axis and 0.1% along [111]. Keeping real phonon energies and Bose occupations changes the phonon rate at $k_BT$ by 2.5% and lowers the phonon-limited $r_H$ by about 0.5%. Fermi statistics change $r_H$ by less than one part in $10^5$. In a strongly degenerate gas, by contrast, transport samples $\tau$ near one energy and $r_H$ approaches 1. Phonons that scatter electrons between valleys are left out of the model. With commonly used silicon couplings they raise the phonon-limited $r_H$ by about 2% at 100 K, mostly through modes below 20 meV, and by about 11% at 300 K. The occupation of a 60 meV intervalley phonon rises from about 0.001 to 0.11 between these temperatures, so a room-temperature calculation must include that scattering.

The semiclassical description also needs a mean free path $\ell$ long compared with the inverse wavevector. At $\varepsilon=k_BT$ the product is $k\ell=2k_BT\tau/\hbar$, which is 89 for the silicon film. For an amorphous InGaZnO film at 300 K, with rough values of $10\ \mathrm{cm^2/Vs}$ and $0.34\,m_e$, setting $\tau=m\mu/e$ gives 0.15 at $\varepsilon=k_BT$. If the film is degenerate, the product at the Fermi energy is the relevant one: about 0.3 at $10^{19}\ \mathrm{cm^{-3}}$ and 1.4 at $10^{20}\ \mathrm{cm^{-3}}$, still not large. Band electrons with well-separated collisions are then not a consistent picture, and the formula for $r_H$ gives no justified correction to a Hall density measured on such a film.

## Numbers as computed

```
Hall factor: exponent r, kernel solution, gamma formula
  r = -0.5   1.17810   1.17810
  r =  0.0   1.00000   1.00000
  r =  0.5   1.10447   1.10447
  r =  1.5   1.93282   1.93282
3 pi/8 = 1.17810
r=-1.5: factor grows 11.4x for w 1e-3 to 1e-6
Quadratic field coefficient 0.7819, pi/4 0.7854
Cubic coefficient 3.516, 2 sqrt(pi) 3.545
Factor at w = 1000: 1.000000
Silicon film, rough inputs
  temperature 100 K, kT 8.617 meV
  model mass 0.30 m_e, density 1.0e+14 cm^-3
  thickness 20 um, side 5 mm
  field 20 mT, current 10 uA
  deformation potential 9.0 eV
  mass density 2.33 g/cm3, sound 9.0e+05 cm/s
  relative permittivity 11.7
Results of the acoustic model
  tau at E=kT 3.403 ps, mean tau 2.560 ps
  drift mobility 15007 cm2/Vs
  Hall mobility 17680 cm2/Vs
  Hall coefficient -7.3531e+04 cm3/C
  Hall voltage, magnitude 0.7353 mV
  sheet resistance 2080 ohm per square
  apparent density if r_H=1: 8.488e+13 cm^-3
Size of neglected effects
  valley masses 0.92, 0.19 m_e; K 4.842
  valley multiplier 0.8707, Hall factor 1.0257
  with impurities: Hall factor 1.0694
  with impurities: drift mobility 13658 cm2/Vs
  impurity/acoustic rate at kT 0.0945
  Born parameter k*a_B 0.538 (should be >> 1)
  n/N_c 1.26e-04, Fermi change of r_H -7.6e-06
  degenerate limit, eta=40: Hall factor 1.00051
  w 0.0399, mobility*B 0.0300
  Hall factor at this field 1.17685
  Landau spacing/kT 8.96e-04
  full/elastic phonon rate at kT 0.9753
  60 meV phonon occupation: 100 K 9.47e-04, 300 K 0.109
  depletion width at 0.1 V 1.14 um
  mean free path at kT 0.342 um
  nonparabolicity times kT (0.5 per eV) 0.0043
  drift velocity/sound speed 6.94e-04
Wavevector times mean free path at E=kT
  silicon film 89.1
  amorphous InGaZnO, 300 K, 10 cm2/Vs, 0.34 m_e: 0.152
```
